**Dip limit for two sequentially written Gaussian lines**

Two equal lines with transverse dose $\exp(-4x^2/w^2)$, a distance $s$ apart and added linearly, show a central dip if and only if $s>w/\sqrt2$; here $w$ is the $1/e^2$ radius of the focal intensity. The program locates this limit by counting maxima of the dose and asserts agreement with the formula; for $w=240$ nm both give 169.7 nm. It also asserts the central curvature, the quartic top at the limit, the positions of the maxima, and the depth of the dip with its near-threshold law. Further assertions cover a saturating resist, Gaussian blur (174.4 nm for 20 nm) and a 10 % dose mismatch (184.2 nm). For both beams on at once the program squares the sum of the intensities and finds the limit $w$; this holds when the instantaneous intensities add without interference, and the beat term of equally polarized beams with random phase is not included. A vector-focus calculation, asserted to approach the Airy spot at small aperture, gives limits of 246 nm and 170 nm for polarization across and along the lines at numerical aperture 1.4, if two-photon absorption is taken as proportional to the squared electric energy density. The value for polarization across the lines depends strongly on this assumption: for randomly oriented rod-like absorbers it would be about 196 nm.

## Verification by program

```python
"""
Result under test: two equal lines with transverse dose exp(-4 x^2/w^2),
centred at x = -s/2 and x = +s/2 and added linearly, show a central dip
if and only if s > w/sqrt(2).
w: 1/e^2 radius of the focal intensity (nm); s: line separation (nm);
kappa = 2 s^2/w^2; u = 2x/s. Dose is in units of one line's peak dose.
Depth of the dip = 1 - D(0)/D(maximum).
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad, simpson
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv

w = 240.0
wavelength, aperture, oil_index = 780.0, 1.4, 1.518
blur = 20.0
dose_ratio = 1.10
grid = np.arange(-2000, 2001) * 0.25


def intensity(x):
    return np.exp(-2 * x**2 / w**2)


def line(x):
    return intensity(x)**2


def sequential(x, s):
    return line(x - s / 2) + line(x + s / 2)


def count_maxima(values):
    mid = values[1:-1]
    return int(np.sum((mid > values[:-2]) & (mid >= values[2:])))


def limit_by_counting(dose, low=50.0, high=400.0):
    assert count_maxima(dose(grid, low)) == 1
    assert count_maxima(dose(grid, high)) == 2
    while high - low > 0.005:
        middle = 0.5 * (low + high)
        if count_maxima(dose(grid, middle)) > 1:
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


def kappa_of(s):
    return 2 * s**2 / w**2


def peak_u(kappa):
    return brentq(lambda u: u - np.tanh(kappa * u), 1e-3, 1.0, xtol=1e-14)


def depth_formula(s):
    k = kappa_of(s)
    u = peak_u(k)
    return 1 - np.exp(k * u**2 / 2) * np.sqrt(1 - u**2)


def direct_peak(s):
    found = minimize_scalar(lambda x: -sequential(x, s), bounds=(0, s / 2),
                            method="bounded", options={"xatol": 1e-7})
    return found.x, 1 - sequential(0.0, s) / (-found.fun)


# Scanning a round Gaussian two-photon spot leaves the transverse profile unchanged.
def scanned(x):
    return quad(lambda y: intensity(np.hypot(x, y))**2, -1000, 1000,
                points=[0.0])[0]


assert abs(scanned(100.0) / scanned(0.0) - line(100.0)) < 1e-8

# Existence of the dip, from the dose itself.
s_limit = w / np.sqrt(2)
s_counted = limit_by_counting(sequential)
assert abs(s_counted - s_limit) < 0.02
for s in np.arange(10.0, 401.0, 5.0):
    assert (count_maxima(sequential(grid, s)) == 2) == (s > s_limit)

# Central curvature by finite differences.
for s in (100.0, 150.0, 200.0, 250.0):
    h = 0.5
    numeric = (sequential(h, s) - 2 * sequential(0.0, s)
               + sequential(-h, s)) / h**2
    k = kappa_of(s)
    formula = 16 / w**2 * (k - 1) * np.exp(-k / 2)
    assert abs(numeric - formula) < 1e-4 * 16 / w**2

# Shape of the top exactly at the limit, in units of w.
z = sp.symbols("z", real=True)
half = 1 / (2 * sp.sqrt(2))
top = sp.exp(-4 * (z - half)**2) + sp.exp(-4 * (z + half)**2)
ratios = [sp.simplify(sp.diff(top, z, n).subs(z, 0)
                      / sp.factorial(n) / top.subs(z, 0))
          for n in (1, 2, 3, 4)]
assert ratios[:3] == [0, 0, 0]
assert sp.simplify(ratios[3] + sp.Rational(16, 3)) == 0

# Position of the maxima and depth of the dip by direct maximization.
for s in (180.0, 200.0, 250.0):
    x_peak, depth = direct_peak(s)
    assert abs(x_peak - s / 2 * peak_u(kappa_of(s))) < 1e-3
    assert abs(depth - depth_formula(s)) < 1e-10
for excess in (0.01, 0.001):
    s = w * np.sqrt((1 + excess) / 2)
    law = 0.75 * excess**2
    assert abs(direct_peak(s)[1] / law - 1) < 2 * excess

s_ten = brentq(lambda s: depth_formula(s) - 0.10, 175.0, 300.0)
assert abs(direct_peak(s_ten)[1] - 0.10) < 1e-8


# Both beams on at once, their instantaneous intensities adding without
# interference; and a saturating resist.
def simultaneous(x, s):
    return (intensity(x - s / 2) + intensity(x + s / 2))**2


def saturating(x, s):
    return 1 - np.exp(-2 * sequential(x, s))


s_simultaneous = limit_by_counting(simultaneous)
s_saturating = limit_by_counting(saturating)
assert abs(s_simultaneous - w) < 0.02
assert abs(s_saturating - s_limit) < 0.02

# Gaussian blur, carried out by numerical convolution.
nodes, weights = np.polynomial.hermite.hermgauss(24)


def blurred(x, s):
    return sum(c * sequential(x - np.sqrt(2) * blur * t, s)
               for t, c in zip(nodes, weights)) / np.sqrt(np.pi)


s_blur = np.sqrt((w**2 + 8 * blur**2) / 2)
assert abs(limit_by_counting(blurred) - s_blur) < 0.02


# One line receives a larger dose than the other.
def unequal(x, s):
    return dose_ratio * line(x - s / 2) + line(x + s / 2)


def allowed_log_ratio(kappa):
    u = np.sqrt(1 - 1 / kappa)
    return 2 * kappa * u - 2 * np.arctanh(u)


k_unequal = brentq(lambda k: allowed_log_ratio(k) - np.log(dose_ratio),
                   1.0 + 1e-9, 3.0)
s_unequal = w * np.sqrt(k_unequal / 2)
assert abs(limit_by_counting(unequal) - s_unequal) < 0.05

# Real focus: lengths here are in units of wavelength/aperture.
across = np.linspace(0, 0.8, 81)
along = np.linspace(0, 3, 601)
X, Y = np.meshgrid(across, along, indexing="ij")
R = np.hypot(X, Y)


def limit_and_width(spot):
    """Separation with zero central curvature, and full width at half dose."""
    profile = simpson(spot**2, x=along, axis=1)
    curve = CubicSpline(across, profile / profile[0])
    second = curve.derivative(2)
    i = next(j for j in range(2, 80) if second(across[j]) > 0)
    inflection = brentq(second, across[i - 1], across[i])
    m = next(j for j in range(1, 81) if curve(across[j]) < 0.5)
    half_width = brentq(lambda x: curve(x) - 0.5, across[m - 1], across[m])
    return 2 * inflection, 2 * half_width


def vector_spot(na, index, polarized_across):
    """Electric energy density of a uniformly filled aplanatic lens."""
    angle_max = np.arcsin(na / index)
    p, q = np.polynomial.legendre.leggauss(80)
    theta = 0.5 * angle_max * (p + 1)
    base = 0.5 * angle_max * q * np.sqrt(np.cos(theta)) * np.sin(theta)
    radius = np.linspace(0, 3.2, 801)
    arg = 2 * np.pi * index / na * np.outer(radius, np.sin(theta))
    i0 = jv(0, arg) @ (base * (1 + np.cos(theta)))
    i1 = jv(1, arg) @ (base * np.sin(theta))
    i2 = jv(2, arg) @ (base * (1 - np.cos(theta)))
    even = CubicSpline(radius, i0**2 + 2 * i1**2 + i2**2)
    twofold = CubicSpline(radius, 2 * i1**2 + 2 * i0 * i2)
    cos2 = (X**2 - Y**2) / np.maximum(R, 1e-12)**2
    sign = 1 if polarized_across else -1
    return even(R) + sign * cos2 * twofold(R)


# At small aperture the vector focus must become the scalar Airy spot.
v = np.maximum(2 * np.pi * R, 1e-9)
airy = limit_and_width((2 * jv(1, v) / v)**2)
for flag in (True, False):
    small = limit_and_width(vector_spot(0.05, oil_index, flag))
    assert np.allclose(small, airy, rtol=3e-3)

unit = wavelength / aperture
focus = {}
for name, flag in (("across", True), ("along", False)):
    limit, width = limit_and_width(vector_spot(aperture, oil_index, flag))
    width_w = width * unit / np.sqrt(np.log(2))
    focus[name] = (limit * unit, width * unit, width_w / np.sqrt(2))
assert focus["across"][1] > focus["along"][1]

print(f"intensity radius w = {w:.0f} nm")
print(f"wavelength = {wavelength:.0f} nm")
print(f"numerical aperture = {aperture:.1f}, oil index = {oil_index:.3f}")
print(f"Gaussian line full width at half dose = "
      f"{w * np.sqrt(np.log(2)):.1f} nm")
print(f"limit w/sqrt(2) = {s_limit:.1f} nm")
print(f"limit by counting maxima = {s_counted:.1f} nm")
for s in (150.0, 180.0, 200.0, 250.0):
    k = kappa_of(s)
    centre = sequential(0.0, s)
    print(f"s = {s:.0f} nm: kappa = {k:.3f}, D(0) = {centre:.3f}")
    if k > 1:
        x_peak, depth = direct_peak(s)
        print(f"  u_m = {peak_u(k):.3f}, maxima {2 * x_peak:.1f} nm apart")
        print(f"  D_max = {sequential(x_peak, s):.3f}, "
              f"dip depth = {100 * depth:.2f} %")
        print(f"  near-threshold law = {75 * (k - 1)**2:.2f} %")
    else:
        print(f"  number of maxima = {count_maxima(sequential(grid, s))}")
print(f"separation for a 10 % dip = {s_ten:.1f} nm")
print(f"limit, both beams on at once = {s_simultaneous:.1f} nm")
print(f"limit, saturating resist = {s_saturating:.1f} nm")
print(f"blur sigma = {blur:.0f} nm: limit = {s_blur:.1f} nm")
print(f"dose ratio = {dose_ratio:.2f}: limit = {s_unequal:.1f} nm")
for name, (limit, width, gaussian_limit) in focus.items():
    print(f"vector focus, polarization {name} the lines:")
    print(f"  full width at half dose = {width:.1f} nm")
    print(f"  limit from inflection = {limit:.1f} nm")
    print(f"  limit of Gaussian of same width = {gaussian_limit:.1f} nm")
print("tests ok")
```

Printed output:

```
intensity radius w = 240 nm
wavelength = 780 nm
numerical aperture = 1.4, oil index = 1.518
Gaussian line full width at half dose = 199.8 nm
limit w/sqrt(2) = 169.7 nm
limit by counting maxima = 169.7 nm
s = 150 nm: kappa = 0.781, D(0) = 1.353
  number of maxima = 1
s = 180 nm: kappa = 1.125, D(0) = 1.140
  u_m = 0.551, maxima 99.2 nm apart
  D_max = 1.151, dip depth = 1.01 %
  near-threshold law = 1.17 %
s = 200 nm: kappa = 1.389, D(0) = 0.999
  u_m = 0.809, maxima 161.7 nm apart
  D_max = 1.078, dip depth = 7.36 %
  near-threshold law = 11.34 %
s = 250 nm: kappa = 2.170, D(0) = 0.676
  u_m = 0.971, maxima 242.7 nm apart
  D_max = 1.014, dip depth = 33.35 %
  near-threshold law = 102.69 %
separation for a 10 % dip = 206.0 nm
limit, both beams on at once = 240.0 nm
limit, saturating resist = 169.7 nm
blur sigma = 20 nm: limit = 174.4 nm
dose ratio = 1.10: limit = 184.2 nm
vector focus, polarization across the lines:
  full width at half dose = 271.5 nm
  limit from inflection = 245.8 nm
  limit of Gaussian of same width = 230.6 nm
vector focus, polarization along the lines:
  full width at half dose = 192.6 nm
  limit from inflection = 169.9 nm
  limit of Gaussian of same width = 163.6 nm
tests ok
```
